# Tunnelling strength of vitreous silica from its low-temperature thermal conductivity: a program that tests the result

```python
# Result under test: phonons absorbed resonantly by tunnelling two-level systems
# (TLS) give a glass the thermal conductivity
#   kappa = k^3 T^2/(6 pi hbar^2) * [1/(C_l v_l) + 2/(C_t v_t)],
# so that a measured kappa = A T^2 yields C when C_l = C_t = C.
# C_a = P gamma_a^2/(rho v_a^2): dimensionless tunnelling strength of branch a
# P: TLS density constant, gamma_a: deformation potential, rho: mass density
# v_l, v_t: longitudinal and transverse sound speeds (two transverse branches)
# TLS: H = (Delta sz + Delta0 sx)/2 + gamma*strain*sz, density P/Delta0, Delta > 0
import numpy as np
from scipy.constants import k as kB, hbar, e as q_e, pi
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

A = 0.029
v_l, v_t = 5970.0, 3760.0
branches = ((v_l, 1), (v_t, 2))


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---- Mean free path from the driven Schroedinger equation (hbar = omega = 1)
def driven_ensemble():
    drive = 0.001                       # gamma * strain amplitude
    periods, steps = 40, 60
    dt = 2 * pi / steps
    energy = np.linspace(0.05, 3.0, 1200)
    theta, w_theta = gauss(0, pi / 2, 6)
    E, th = energy[:, None], theta[None, :]
    half_z, half_x = 0.5 * E * np.cos(th), 0.5 * E * np.sin(th)
    one = np.ones_like(half_z)
    up = (-np.sin(th / 2) * one).astype(complex)
    down = (np.cos(th / 2) * one).astype(complex)
    for j in range(periods * steps):
        az = half_z + drive * np.cos((j + 0.5) * dt)
        size = np.sqrt(az**2 + half_x**2)
        c, s = np.cos(size * dt), -1j * np.sin(size * dt) / size
        up, down = (c * up + s * (az * up + half_x * down),
                    c * down + s * (half_x * up - az * down))
    prob = np.abs(np.cos(th / 2) * up + np.sin(th / 2) * down)**2
    per_energy = prob @ (w_theta / np.sin(theta))
    return energy, per_energy * 2 / (drive**2 * periods * 2 * pi)


energy, absorption = driven_ensemble()
mfp_ratios = []
for kT in (0.3, 1.0):
    simulated = trapezoid(energy * np.tanh(energy / (2 * kT)) * absorption, energy)
    mfp_ratios.append(simulated / (pi * np.tanh(1 / (2 * kT))))
assert all(abs(r - 1) < 0.02 for r in mfp_ratios)  # finite time and drive


# ---- Conductivity from an integral over wave vectors
x_nodes, x_weights = gauss(0, 60, 400)
mu, w_mu = gauss(-1, 1, 4)


def planck(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


def conductivity(T, C_l, C_t, extra=None, parts=False):
    w = x_nodes * kB * T / hbar
    h = 1e-4 * T
    dn_dT = (planck(w, T + h) - planck(w, T - h)) / (2 * h)
    result = []
    for (v, count), C in zip(branches, (C_l, C_t)):
        inverse_l = pi * C * w / v * np.tanh(hbar * w / (2 * kB * T))
        if extra is not None:
            inverse_l = inverse_l + extra(w, T, v)
        wave = w / v
        dk = x_weights * kB * T / (hbar * v)
        angular = 2 * pi * np.sum(w_mu * mu**2) / (2 * pi)**3
        integrand = wave**2 * hbar * w * dn_dT * v / inverse_l
        result.append(count * angular * np.sum(dk * integrand))
    return result if parts else sum(result)


prefactor = kB**3 / (6 * pi * hbar**2)
speed_sum = 1 / v_l + 2 / v_t
C = prefactor * speed_sum / A
C_root = brentq(lambda c: conductivity(1.0, c, c) - A, 1e-5, 1e-2, xtol=1e-13)
assert abs(C_root / C - 1) < 1e-5
assert abs(conductivity(0.1, C, C) / (A * 0.01) - 1) < 1e-5
assert 2.9e-4 < C < 3.1e-4

c_gamma = prefactor * (v_l + 2 * v_t) / A
C_l_gamma, C_t_gamma = c_gamma / v_l**2, c_gamma / v_t**2
assert abs(conductivity(1.0, C_l_gamma, C_t_gamma) / A - 1) < 1e-5
kappa_l, kappa_t = conductivity(1.0, C, C, parts=True)
share_t = kappa_t / (kappa_l + kappa_t)
assert abs(share_t - (2 / v_t) / speed_sum) < 1e-5


def heat_kernel(x):
    return x**3 * np.cosh(x / 2) / (4 * np.sinh(x / 2)**3)


J = quad(heat_kernel, 1e-6, 60)[0]
assert abs(J - pi**2) < 1e-5
assert abs(heat_kernel(1e-3) - 2) < 1e-5
x_med = brentq(lambda x: quad(heat_kernel, 1e-6, x)[0] - J / 2, 0.5, 10)


def median_phonon(T):
    w = x_med * kB * T / hbar
    wavelength = 2 * pi * v_t / w
    path = v_t / (pi * C * w * np.tanh(x_med / 2))
    return w, wavelength, path


# ---- Rough silica inputs, used only to size neglected effects
# (boundary loss: fully diffuse walls assumed, 1/width added to 1/l)
rho, gamma_l_eV = 2200.0, 1.0
width, f_strong, length, exponent = 5e-3, 1e12, 0.5e-9, 1.9
P = C * rho * v_l**2 / (gamma_l_eV * q_e)**2
gamma_t_eV = gamma_l_eV * v_t / v_l
rate_constant = (C / P) * (1 / v_l**3 + 2 / v_t**3) / (2 * pi * hbar**4)


def max_rate(E, T):
    return rate_constant * E**3 / np.tanh(E / (2 * kB * T))


# One-phonon decay rate: explicit modes of a periodic box (all units one)
n = np.arange(-45, 46)
radius = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
shell = radius[(radius >= 35) & (radius < 45)]
counted = 2 * pi * np.sum(shell / (2 * (2 * pi)**3)) / 10
expected = (45**4 - 35**4) / 4 / 10 / (2 * pi)
assert abs(counted / expected - 1) < 0.01  # discreteness of the mode lattice

# Relaxation loss of one TLS: rate equation followed through one cycle
E0, kT0, swing, tau = 1.0, 0.7, 0.01, 1.3


def relax(t, y):
    level = E0 + swing * np.cos(t)
    equilibrium = 1 / (1 + np.exp(level / kT0))
    return [-(y[0] - equilibrium) / tau, -y[0] * swing * np.sin(t)]


cycle_start, cycle_end = 20 * pi, 22 * pi
sol = solve_ivp(relax, (0, cycle_end), [1 / (1 + np.exp(E0 / kT0)), 0],
                t_eval=[cycle_start, cycle_end], rtol=1e-10, atol=1e-13)
loss = sol.y[1, 1] - sol.y[1, 0]
debye = pi * swing**2 / (4 * kT0 * np.cosh(E0 / (2 * kT0))**2) * tau / (1 + tau**2)
assert abs(loss / debye - 1) < 1e-3


def relaxation_Q(w, T):
    """Loss 1/Q in its high-frequency form, an upper bound at every frequency."""
    def f(y):
        return max_rate(y * kB * T, T) / np.cosh(y / 2)**2
    return C / (3 * w) * quad(f, 1e-6, 50)[0]


def relaxation_Q_full(w, T):
    y, wy = gauss(0, 50, 120)
    u, wu = gauss(0, 1, 80)
    s = w / (u[None, :]**2 * max_rate(y * kB * T, T)[:, None])
    inner = (s / (1 + s**2)) @ (wu * np.sqrt(1 - u**2) / u)
    return C * np.sum(wy * inner / np.cosh(y / 2)**2)


w_1K, lam_1K, path_1K = median_phonon(1.0)
w_01, lam_01, path_01 = median_phonon(0.1)
Q_ratio = relaxation_Q_full(w_1K, 1.0) / relaxation_Q(w_1K, 1.0)
assert abs(Q_ratio - 1) < 0.01


def boundary(w, T, v):
    return 1 / width + 0 * w


def rayleigh(w, T, v):
    return f_strong / v * (w / (2 * pi * f_strong))**4


def relaxation(w, T, v):
    return relaxation_Q(1.0, T) / v + 0 * w   # this bound on 1/Q falls as 1/w, so 1/l is flat


def all_extra(w, T, v):
    return boundary(w, T, v) + rayleigh(w, T, v) + relaxation(w, T, v)


def loss_percent(T, process):
    return 100 * (1 - conductivity(T, C, C, process) / conductivity(T, C, C))


losses = {name: (loss_percent(0.1, p), loss_percent(1.0, p)) for name, p in
          (("boundary", boundary), ("Rayleigh", rayleigh),
           ("TLS relaxation", relaxation), ("all three", all_extra))}
assert losses["boundary"][0] > losses["boundary"][1]
assert losses["Rayleigh"][1] > losses["Rayleigh"][0]
C_corrected = brentq(lambda c: conductivity(1.0, c, c, all_extra) - A,
                     1e-5, 1e-3, xtol=1e-13)
assert 0.7 < C_corrected / C < 1
C_exponent = prefactor * speed_sum * 0.1**2 / (A * 0.1**exponent)
dispersion = 1 - np.cos(pi * length / lam_1K)

print(f"conductivity coefficient A = {A:.3f} W/(m K^3)")
print(f"sound speeds v_l, v_t = {v_l:.0f}, {v_t:.0f} m/s")
print(f"simulated/derived 1/l at kT/(hbar w) = 0.3, 1: "
      f"{mfp_ratios[0]:.4f}, {mfp_ratios[1]:.4f}")
print(f"integral J = {J:.5f}; pi^2 = {pi**2:.5f}")
print(f"k^3/(6 pi hbar^2) = {prefactor:.5e} W/(K^3 s)")
print(f"1/v_l = {1/v_l:.4e} s/m; 2/v_t = {2/v_t:.4e} s/m")
print(f"1/v_l + 2/v_t = {speed_sum:.4e} s/m")
print(f"C, closed formula = {C:.4e}")
print(f"C, root of numerical conductivity = {C_root:.4e}")
print(f"conductivity at 0.1 K = {conductivity(0.1, C, C):.3e} W/(m K)")
print(f"transverse share of heat = {100*share_t:.1f} %")
print(f"gamma_l/gamma_t for equal C = {v_l/v_t:.3f}")
print(f"equal gamma instead: C_l = {C_l_gamma:.3e}, C_t = {C_t_gamma:.3e}")
print(f"median hbar w/(kT) of heat flow = {x_med:.3f}")
for T, w, lam, path in ((0.1, w_01, lam_01, path_01), (1.0, w_1K, lam_1K, path_1K)):
    print(f"{T} K median transverse phonon: f = {w/(2*pi*1e9):.2f} GHz, "
          f"wavelength = {lam*1e9:.1f} nm, l = {path*1e6:.1f} um")
print(f"l/wavelength of median phonon = {path_1K/lam_1K:.1f}")
print(f"rough inputs: rho = {rho:.0f} kg/m^3, gamma_l = {gamma_l_eV:.1f} eV")
print(f"rough inputs: width = {width*1e3:.0f} mm, f0 = {f_strong/1e12:.0f} THz, "
      f"structural length = {length*1e9:.1f} nm")
print(f"gamma_t for equal C = {gamma_t_eV:.3f} eV")
print(f"TLS density constant P = {P:.2e} 1/(J m^3)")
print(f"maximum TLS rate at E = kT, 1 K = {max_rate(kB, 1.0):.2e} 1/s")
print(f"median phonon angular frequency, 1 K = {w_1K:.2e} rad/s")
print(f"full/high-frequency relaxation loss of median phonon, 1 K = {Q_ratio:.5f}")
for name, (cold, warm) in losses.items():
    print(f"conductivity lost to {name}: {cold:.3f} % at 0.1 K, {warm:.2f} % at 1 K")
print(f"C inferred at 1 K with all three included = {C_corrected:.3e}")
print(f"ratio to simple C = {C_corrected/C:.3f}")
print(f"C inferred at 0.1 K if kappa = A T^{exponent} (T in K) = {C_exponent:.3e}")
print(f"group-velocity drop by dispersion, 1 K = {100*dispersion:.1e} %")
print("checks complete")
```

It prints:

```
conductivity coefficient A = 0.029 W/(m K^3)
sound speeds v_l, v_t = 5970, 3760 m/s
simulated/derived 1/l at kT/(hbar w) = 0.3, 1: 0.9986, 1.0039
integral J = 9.86960; pi^2 = 9.86960
k^3/(6 pi hbar^2) = 1.25544e-02 W/(K^3 s)
1/v_l = 1.6750e-04 s/m; 2/v_t = 5.3191e-04 s/m
1/v_l + 2/v_t = 6.9942e-04 s/m
C, closed formula = 3.0279e-04
C, root of numerical conductivity = 3.0279e-04
conductivity at 0.1 K = 2.900e-04 W/(m K)
transverse share of heat = 76.1 %
gamma_l/gamma_t for equal C = 1.588
equal gamma instead: C_l = 1.639e-04, C_t = 4.131e-04
median hbar w/(kT) of heat flow = 2.529
0.1 K median transverse phonon: f = 5.27 GHz, wavelength = 713.5 nm, l = 140.1 um
1.0 K median transverse phonon: f = 52.70 GHz, wavelength = 71.4 nm, l = 14.0 um
l/wavelength of median phonon = 196.3
rough inputs: rho = 2200 kg/m^3, gamma_l = 1.0 eV
rough inputs: width = 5 mm, f0 = 1 THz, structural length = 0.5 nm
gamma_t for equal C = 0.630 eV
TLS density constant P = 9.25e+44 1/(J m^3)
maximum TLS rate at E = kT, 1 K = 1.02e+08 1/s
median phonon angular frequency, 1 K = 3.31e+11 rad/s
full/high-frequency relaxation loss of median phonon, 1 K = 0.99973
conductivity lost to boundary: 11.862 % at 0.1 K, 3.74 % at 1 K
conductivity lost to Rayleigh: 0.012 % at 0.1 K, 7.93 % at 1 K
conductivity lost to TLS relaxation: 0.137 % at 0.1 K, 1.37 % at 1 K
conductivity lost to all three: 11.874 % at 0.1 K, 11.89 % at 1 K
C inferred at 1 K with all three included = 2.633e-04
ratio to simple C = 0.870
C inferred at 0.1 K if kappa = A T^1.9 (T in K) = 2.405e-04
group-velocity drop by dispersion, 1 K = 2.4e-02 %
checks complete
```
